Direct dissociative recombination: 1/E cross section and Te^(−1/2) rate

An electron of kinetic energy E meets a positive molecular ion AB⁺. In direct dissociative recombination it is captured into a repulsive state of the neutral molecule, and the fragments separate before the electron is emitted again:

e + AB⁺(v) → AB** → A + B

The eight problems below build the cross section, average it to a rate coefficient, put that into an afterglow balance, and apply the chain to H₃O⁺.

CONVENTIONS

• m is the electron mass and E = ħ²k²/2m. The ion carries charge +e and is taken at rest.
• R is the length of the bond that breaks, and μ is the reduced mass of the two fragments.
• V_i(R) is the ion curve and V_d(R) the curve of the repulsive neutral state. V_d falls with R, and f = |dV_d/dR| is its slope.
• E_v is the energy of the ion's vibrational level v. Its wave function χ_v is real, with ∫χ_v² dR = 1.
• R_E is the capture point, defined by V_d(R_E) = E_v + E. Its limit for E → 0 is R_c, where the neutral curve crosses the vibrational level.
• R_s > R_E is the stabilisation point, where the neutral curve crosses the ion curve: V_d(R_s) = V_i(R_s).
• Γ is the electronic width of the neutral state. At fixed nuclei the state emits its electron at the rate Γ/ħ.
• Te is the electron temperature in kelvin.

The coupling is treated to first order, and a single level v is populated.


PROBLEM 1. Energy-normalised waves

A radial wave has the form u_E = A sin(kr + δ) at large r and is normalised by ∫u_E u_E′ dr = δ(E − E′). Find A² and the inward particle flux of the wave.

Solution

The integral over r of the two sines gives (π/2) δ(k − k′). Changing the variable from k to E gives

δ(k − k′) = (dE/dk) δ(E − E′) = (ħ²k/m) δ(E − E′).

The normalisation therefore requires

A² = 2m/(πħ²k).

The sine is the sum of an inward and an outward wave, each of amplitude A/2. The inward flux is the squared amplitude times the speed:

(A²/4)(ħk/m) = 1/(2πħ).

The mass and the energy have dropped out. For the relative motion of the fragments the same rule holds with μ in place of m.


PROBLEM 2. Overlap with the falling curve

Near the capture point take V_d = E_v + E − f y with y = R − R_E, and continue this line to all y. Find the energy-normalised wave F(R) of the fragments and its overlap with χ_v, when χ_v varies slowly.

Solution

The Schrödinger equation for the fragments is

F″ = −(2μf/ħ²) y F.

Define a length ℓ by ℓ³ = ħ²/(2μf). The solution that decays under the curve (y < 0) is

F = N Ai(−y/ℓ),

because Ai″(z) = z Ai(z).

The constant N follows from the amplitude at large y. There Ai(−y/ℓ) becomes a sine of squared amplitude (1/π)(ℓ/y)^(1/2), and the local wavenumber is q = (y/ℓ³)^(1/2). Problem 1, with μ and q, requires

N² (1/π)(ℓ/y)^(1/2) = 2μ/(πħ²q).

Both sides vary as y^(−1/2), so the condition is the same at every large y. It gives

N² = 1/(fℓ²).

The Airy function has unit area, ∫Ai(z) dz = 1. If χ_v changes little over the length ℓ, it can be taken out of the integral at y = 0:

∫χ_v F dR = Nℓ χ_v(R_E) = χ_v(R_E)/√f.

The squared overlap is

D = χ_v(R_E)²/f.

This is the point rule. It has the dimension of an inverse energy, as it must for one energy-normalised function. A steep curve spreads the overlap over a wide range of energies and leaves less of it at each one.


PROBLEM 3. Capture cross section

Let V_el be the electronic coupling between the neutral state and an energy-normalised electron wave, constant over the range of R that matters, so that Γ = 2π|V_el|². Find the cross section for capture, before any re-emission is counted.

Solution

Step 1, the capture probability. Fermi's golden rule, with F as the energy-normalised final state, gives the capture rate

(2π/ħ)|V_el|² D = ΓD/ħ.

This rate belongs to an electron wave whose inward flux is 1/(2πħ). The captured fraction of the flux is the ratio of the two:

P = 2πΓD.

First order in the coupling presupposes that P is small compared with 1.

Step 2, the flux in one partial wave. A plane wave of unit density is

exp(ik·r) = 4π Σ i^l j_l(kr) Y_lm(r̂) Y*_lm(k̂).

At large r the inward part of j_l has amplitude 1/(2kr). Averaged over the directions of incidence, |Y_lm(k̂)|² is 1/(4π). The inward flux in one partial wave is then

(4π)² · (1/4π) · (1/4k²) · (ħk/m) = (π/k²)(ħk/m).

Division by the incident flux density ħk/m leaves the area π/k². The Coulomb attraction of the ion adds phases at large r and leaves this inward flux unchanged.

Step 3, the weights. Let the ion have g_i degenerate electronic states and the neutral state g_d. The electron has two spin states. Each of the g_d states couples with width Γ to one normalised combination of the incoming channels, and the average runs over 2g_i initial states. The factor is

g = g_d/(2g_i).

Together the three steps give

σ_cap = (π/k²) g P = (2π²/k²) g Γ χ_v(R_E)²/f.


PROBLEM 4. Why the width stays finite at threshold

The factor 1/k² gives 1/E if Γ tends to a nonzero constant. Show that it does for an s wave in the Coulomb field of the ion, when the coupling acts at radii so small that the electron wave is linear in r. Compare with a neutral target.

Solution

Without a field, the energy-normalised wave near the origin is u_E ≈ A k r, so that

u_E² ≈ (2m/(πħ²)) k r².

It vanishes with k. The width is proportional to u_E² in the coupling region, so for a neutral target Γ is proportional to √E.

An attractive charge +e multiplies u_E² at small r by the Sommerfeld factor

C₀² = (2π/ka₀) / (1 − exp(−2π/ka₀)),

where a₀ is the Bohr radius. The factor 1/k in C₀² cancels the k above:

u_E² ≈ (4m r²/(ħ²a₀)) / (1 − exp(−2π/ka₀)).

For k → 0 the bracket tends to 1, and u_E² tends to a nonzero constant. So does Γ. The attraction of the ion thus turns a width that vanishes at threshold into a constant one, and capture by the ion keeps the full 1/k² of the partial-wave area.


PROBLEM 5. Survival and the 1/E law

After capture the nuclei start from rest at R_E and slide down the line of slope f. Until they reach R_s the electron can be emitted at the rate Γ/ħ; beyond R_s the neutral curve lies below the ion curve and emission is closed. With classical motion and constant Γ, find the survival probability S. Then state the cross section at low energy.

Solution

After a distance y the kinetic energy is f y, so the speed is (2fy/μ)^(1/2). The time to cover d = R_s − R_E is

t_s = ∫₀^d dy/(2fy/μ)^(1/2) = (2μd/f)^(1/2).

Exponential decay during this time gives

S = exp(−Γt_s/ħ).

The cross section for recombination is S σ_cap. The energy E also enters through the capture point, which moves by R_c − R_E = E/f. When this shift is small compared with d and with the length over which χ_v changes, both χ_v and S can be taken at R_c:

σ(E) = (2π²/k²) g Γ χ_v(R_c)² S/f.

With 1/k² = ħ²/(2mE) this reads

σ(E) = C/E,  C = (π²ħ²/m) g Γ χ_v(R_c)² S/f.


PROBLEM 6. Rate coefficient in a Maxwellian plasma

Average vσ over a Maxwell distribution of electrons at Te, for σ = C/E at all energies. Compare the result with the product of the mean speed v̄ = (8k_BTe/πm)^(1/2) and the cross section at E = k_BTe.

Solution

The normalised energy distribution is

p(E) = (2/√π)(k_BTe)^(−3/2) √E exp(−E/k_BTe).

In vσ = (2E/m)^(1/2) C/E the energy appears as E^(−1/2), which cancels the √E of the distribution. The remaining integral of the exponential is k_BTe:

α = ∫vσ p dE = (2/√π)(2/m)^(1/2) C (k_BTe)^(−1/2) = C (8/(πm k_BTe))^(1/2).

The comparison product is

v̄ σ(k_BTe) = (8k_BTe/πm)^(1/2) · C/(k_BTe) = C (8/(πm k_BTe))^(1/2).

The two are equal. For a 1/E cross section, then,

α = v̄ σ(E = k_BTe) ∝ Te^(−1/2).

The mean speed rises as Te^(1/2) and the cross section falls as 1/Te. Four times the electron temperature halves the rate coefficient.


PROBLEM 7. Decay of an afterglow

The power is switched off at t = 0. The plasma is uniform, it contains one kind of positive ion and no negative ions, and its electron and ion densities are both n. Recombination is the sole loss, there is no source, and Te is constant. Find n(t) and the time in which the density halves.

Solution

Each recombination removes one electron and one ion, so dn/dt = −αn². Dividing by −n² gives

d(1/n)/dt = α, hence 1/n = 1/n₀ + αt.

A plot of 1/n against t is a straight line of slope α. Two readings n₁ at t₁ and n₂ at t₂ give

α = (1/n₂ − 1/n₁)/(t₂ − t₁),

without knowledge of n₀. Setting n = n₀/2 gives the half-time

t_½ = 1/(αn₀).

The next halving starts from n₀/2 and takes twice as long. If Te changes with time, α varies with it, and the first equation integrates to 1/n = 1/n₀ + ∫α dt.


PROBLEM 8. H₃O⁺ in a water vapour plasma

A pulsed water vapour plasma in a process chamber is switched off with n₀ = 10¹⁰ cm⁻³. Its positive ions are taken to be H₃O⁺ in the level v = 0, and the conditions of Problem 7 hold. One O–H bond breaks,

e + H₃O⁺ → H₂O + H,

and all other coordinates are frozen. Find σ, α and the decay at Te = 300 K, and follow α up to 1200 K.

The model uses these assumed parameters:

• a harmonic ion curve with quantum ħω = 0.4 eV;
• a capture point R_c stretched by x_c = 0.03 Å from the minimum of the ion curve;
• a slope f = 8 eV/Å of the neutral curve;
• a width Γ = 0.05 eV;
• a nondegenerate ion state (g_i = 1) and a doublet neutral state (g_d = 2), hence g = 1.

The atomic masses are 1.008 amu for H and 15.999 amu for O.

Solution

(a) Vibrational density. The reduced mass of H against H₂O is

μ = m_H(2m_H + m_O)/(3m_H + m_O) = 0.955 amu.

The ground state has the length b = ħ/(μħω)^(1/2) = 0.105 Å and the density

χ₀(x)² = exp(−x²/b²)/(√π b).

At x_c this is 4.97 Å⁻¹.

(b) Capture probability. The point rule gives D = χ₀(x_c)²/f = 0.621 eV⁻¹, and so P = 2πΓD = 0.195. This is less than a quarter, and the first-order formula is used on that footing.

(c) Survival. With the zero of energy at the minimum of the ion curve, the crossing x_s of the two curves obeys

½ħω(x_s/b)² = ½ħω − f(x_s − x_c).

With κ = fb/ħω the positive root is

x_s = b[−κ + (κ² + 1 + 2κx_c/b)^(1/2)] = 0.0494 Å.

The nuclei slide over d = x_s − x_c = 0.0194 Å in t_s = 0.693 fs, and the survival probability is S = 0.949.

(d) Cross section and rate. At E = k_BTe = 25.9 meV the partial-wave area is π/k² = 4.63 × 10⁻¹⁴ cm². Then

σ = (π/k²) g P S = 8.57 × 10⁻¹⁵ cm².

The mean electron speed is v̄ = 1.08 × 10⁷ cm/s, which gives

α = v̄σ = 9.22 × 10⁻⁸ cm³/s.

The model's rate coefficient thus lies within a factor of two of 1 × 10⁻⁷ cm³/s.

(e) Afterglow. The half-time is t_½ = 1/(αn₀) = 1.08 ms. After 5 ms the density is

n = n₀/(1 + αn₀t) = 1.78 × 10⁹ cm⁻³.

(f) Temperature dependence. The table gives α and t_½ from the Te^(−1/2) law. The last column, K, tests the step that fixed the capture point at R_c. It is the Maxwell average with χ₀ and S taken at the moving point R_E, divided by the average with both taken at R_c.

Te (K) | α (cm³/s) | t_½ (ms) | K
300 | 9.22 × 10⁻⁸ | 1.08 | 1.012
600 | 6.52 × 10⁻⁸ | 1.53 | 1.020
1200 | 4.61 × 10⁻⁸ | 2.17 | 1.027

In all three rows K differs from 1 by less than 1/20. Within the model the shift of the capture point therefore changes the Te^(−1/2) law by less than this fraction.

(g) Test of the point rule. The length of Problem 2 is ℓ = 0.0649 Å, which is smaller than b but comparable with it. The overlap integral with the full Airy function can be done numerically. Its square is 0.841 times the value of the point rule, and α at 300 K becomes 7.76 × 10⁻⁸ cm³/s. The point rule overestimates capture here, and the corrected coefficient still lies within a factor of two of 1 × 10⁻⁷ cm³/s.